Dear colleague,

The gap you want to estimate at a Bragg plane of a simple metal follows from one number, the screened form factor $w(G)$ of an ion. I derive it here for an ion with an empty core, then apply it to a model wiring metal.

\textbf{Premises and conventions.} I use SI units, with $e>0$ the elementary charge and $m$ the free-electron mass. The $N$ identical ions, one per primitive cell of volume $\Omega_0$, fill the volume $N\Omega_0$ with periodic boundary conditions. A conduction electron at distance $r$ from an ion of valence $Z$ has the potential energy
\begin{equation}
v(r)=\begin{cases}0, & r<r_c,\\[2pt] -\dfrac{Ze^2}{4\pi\varepsilon_0 r}, & r>r_c.\end{cases}
\label{eq:v}
\end{equation}
The conduction electrons respond as a uniform, spin-unpolarised free-electron gas at zero temperature, with density $n=Z/\Omega_0$. Their response is static, linear in the ion potential, and includes their mutual interaction through the Hartree potential alone.

\textbf{The bare ion.} Define $v(q)=\int v(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$ for $q>0$. The Coulomb tail needs a convergence factor $e^{-\eta r}$, with $\eta\to0^+$ at the end. The average of $e^{-i\mathbf q\cdot\mathbf r}$ over directions is $\sin(qr)/(qr)$, so
\begin{equation}
v(q)=-\frac{Ze^2}{\varepsilon_0 q}\lim_{\eta\to0^+}\int_{r_c}^{\infty}\sin(qr)\,e^{-\eta r}\,dr .
\end{equation}
The integral is the imaginary part of $\int_{r_c}^\infty e^{(iq-\eta)r}dr=e^{(iq-\eta)r_c}/(\eta-iq)$. Multiplying numerator and denominator by $\eta+iq$ gives
\begin{equation}
\int_{r_c}^{\infty}\sin(qr)\,e^{-\eta r}\,dr
=e^{-\eta r_c}\,\frac{q\cos(qr_c)+\eta\sin(qr_c)}{q^2+\eta^2}.
\end{equation}
This tends to $\cos(qr_c)/q$, and therefore
\begin{equation}
v(q)=-\frac{Ze^2}{\varepsilon_0q^2}\cos(qr_c).
\label{eq:vq}
\end{equation}

\textbf{From one ion to the crystal.} Write a potential energy as $V(\mathbf r)=\sum_{\mathbf q}V_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$. For ions at positions $\mathbf R_j$, shifting the origin of each integral to its ion gives
\begin{equation}
V^{\rm ion}_{\mathbf q}=\frac{v(q)}{\Omega_0}\,S(\mathbf q),\qquad
S(\mathbf q)=\frac1N\sum_j e^{-i\mathbf q\cdot\mathbf R_j}.
\label{eq:S}
\end{equation}

\textbf{The electron response.} Let $V$ now be the total potential energy, ions plus Hartree part. To first order, the plane wave of wavevector $\mathbf k$ and energy $E_k=\hbar^2k^2/2m$ acquires an admixture of $\mathbf k+\mathbf q$ with amplitude $V_{\mathbf q}/(E_k-E_{|\mathbf k+\mathbf q|})$. Its density then contains $e^{i\mathbf q\cdot\mathbf r}$ through this admixture and through the complex conjugate of the admixture of $\mathbf k-\mathbf q$. Since $V$ is real, $V_{-\mathbf q}^*=V_{\mathbf q}$. The two contributions are equal after summation over the Fermi sphere, because $\mathbf k\to-\mathbf k$ exchanges them. With two spins, the induced density is $n_{\mathbf q}=\chi(q)V_{\mathbf q}$, where
\begin{equation}
\chi(q)=4\,\mathcal P\!\!\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,
\frac{1}{E_k-E_{|\mathbf k+\mathbf q|}},\qquad k_F=(3\pi^2n)^{1/3}.
\label{eq:chi}
\end{equation}
The principal value $\mathcal P$ is justified because admixtures between two occupied states cancel in pairs, and these pairs lie symmetrically about the plane on which the denominator vanishes.

The denominator is $-(\hbar^2/2m)(q^2+2kq\mu)$, with $\mu$ the cosine of the angle between $\mathbf k$ and $\mathbf q$. The integral over $\mu$ is
\begin{equation}
\mathcal P\!\!\int_{-1}^{1}\frac{d\mu}{q^2+2kq\mu}
=\frac{1}{2kq}\ln\left|\frac{q+2k}{q-2k}\right| .
\end{equation}
Set $k=k_Ft$ and $x=q/2k_F$. The remaining integral becomes
\begin{equation}
\chi(q)=-N_F F(x),\qquad N_F=\frac{mk_F}{\pi^2\hbar^2},\qquad
F(x)=\frac{1}{2x}\int_0^1 t\,\ln\left|\frac{x+t}{x-t}\right|dt .
\label{eq:Fint}
\end{equation}
Here $N_F$ is the density of states at the Fermi energy per volume, for both spins. Integration by parts yields
\begin{equation}
F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| ,
\label{eq:F}
\end{equation}
with $F(1)=\tfrac12$ by continuity. The integrand in \eqref{eq:Fint} is positive for $t,x>0$, so $F(x)>0$.

\textbf{Self-consistency.} Poisson's equation gives the Hartree part as $e^2n_{\mathbf q}/(\varepsilon_0q^2)$. Hence
\begin{equation}
V_{\mathbf q}=V^{\rm ion}_{\mathbf q}+\frac{e^2}{\varepsilon_0q^2}\chi(q)V_{\mathbf q}
\quad\Longrightarrow\quad
V_{\mathbf q}=\frac{V^{\rm ion}_{\mathbf q}}{\epsilon(q)},
\end{equation}
with the relative dielectric function
\begin{equation}
\epsilon(q)=1+\frac{k_s^2}{q^2}F\!\left(\frac{q}{2k_F}\right),\qquad
k_s^2=\frac{e^2N_F}{\varepsilon_0}.
\label{eq:eps}
\end{equation}
Combining this with \eqref{eq:vq} and \eqref{eq:S}, the matrix element between normalised plane waves is $\langle\mathbf k+\mathbf q|V|\mathbf k\rangle=S(\mathbf q)\,w(q)$, where
\begin{equation}
\boxed{\,w(q)=-\frac{Ze^2\cos(qr_c)}{\Omega_0\,\varepsilon_0\,q^2\,\epsilon(q)}\,}
\label{eq:w}
\end{equation}

\textbf{Limit and node.} As $q\to0$, $F\to1$ and $q^2\epsilon(q)\to k_s^2$. Then, using $n=k_F^3/3\pi^2$ and $E_F=\hbar^2k_F^2/2m$,
\begin{equation}
w(q)\to-\frac{Z}{\Omega_0N_F}=-\frac{n}{N_F}=-\frac23E_F .
\end{equation}
The core radius drops out of this limit. At every $q>0$, $\epsilon(q)$ is finite and greater than 1, so it can neither create nor move a zero. The first node is that of the cosine,
\begin{equation}
q_0=\frac{\pi}{2r_c},
\label{eq:node}
\end{equation}
with $w<0$ below $q_0$ and $w>0$ between $q_0$ and $3q_0$.

\textbf{Lattice vibrations.} The same function controls the coupling to small static displacements $\mathbf u_j$ of the ions. Expanding $e^{-i\mathbf q\cdot(\mathbf R_j+\mathbf u_j)}$ to first order changes the matrix element by
\begin{equation}
\delta\langle\mathbf k+\mathbf q|V|\mathbf k\rangle
=-i\,w(q)\,\frac1N\sum_j(\mathbf q\cdot\mathbf u_j)\,e^{-i\mathbf q\cdot\mathbf R_j}.
\end{equation}
In this model, scattering with total wavevector transfer $q=q_0$ therefore has no first-order coupling to the displacements.

\textbf{The gap.} In the undisplaced crystal $S(\mathbf G)=1$ for each reciprocal lattice vector $\mathbf G$. The plane waves with wavevectors $\mathbf G/2$ and $-\mathbf G/2$ have the same kinetic energy $E_0=\hbar^2G^2/8m$ and are coupled by $w(G)$, which is real. If no third plane wave shares their energy, first-order degenerate perturbation theory requires the eigenvalues of
\begin{equation}
H=\begin{pmatrix}E_0&w(G)\\ w(G)&E_0\end{pmatrix},\qquad
E_\pm=E_0\pm|w(G)| .
\end{equation}
The uniform component of the potential shifts both levels equally and has been absorbed in the zero of energy. The gap is
\begin{equation}
\Delta_G=2|w(G)| .
\label{eq:gap}
\end{equation}
For $w(G)>0$ the lower state is the odd combination, proportional to $\sin(\mathbf G\cdot\mathbf r/2)$ when an ion sits at the origin. It vanishes at every ion, since $\mathbf G\cdot\mathbf R_j$ is a multiple of $2\pi$. For $w(G)<0$ the cosine combination is lower.

\textbf{A model wiring metal.} Take a face-centred cubic metal with assumed valence $Z=3$, assumed cubic lattice constant $a=4$~\AA{} and assumed core radius $r_c=0.6$~\AA. Its primitive cell has $\Omega_0=a^3/4$, and its shortest reciprocal lattice vectors are of type 111, with $G=2\pi\sqrt3/a$.

The two-wave premise holds here. In units of $2\pi/a$, the reciprocal lattice vectors have integer components that are all even or all odd, while $\mathbf G/2=(\tfrac12,\tfrac12,\tfrac12)$. Subtracting a reciprocal lattice vector leaves components of magnitude at least $\tfrac12$. All three equal $\tfrac12$ in magnitude only if each subtracted component is 0 or 1, which the parity rule restricts to 000 and 111.

The steps are then:
\begin{itemize}
\item The electron density gives $k_F=1.77$~\AA$^{-1}$, and the reciprocal lattice vector is $G=2.72$~\AA$^{-1}$, so $x=G/2k_F=0.768$.
\item Equation \eqref{eq:F} gives $F=0.771$, and \eqref{eq:eps} gives $\epsilon(G)=1.44$.
\item Equation \eqref{eq:node} puts the node at $q_0=2.62$~\AA$^{-1}$, below $G$, while $G<3q_0$. Thus $w(G)$ is positive.
\item Equation \eqref{eq:w} gives $w(G)=0.196$~eV, and \eqref{eq:gap} gives $\Delta_{111}=0.391$~eV.
\end{itemize}
For your model metal, the state at the lower edge of this gap is therefore the odd one, with zero density at the ion centres.